# Near-Field Electromagnetic Density of States above a Local Lossy Surface: test program

```python
# Result under test: above a flat local lossy half-space the electromagnetic
# density of states tends, at small height z, to
#     rho = Im(eps) / (4 pi^2 omega z^3 |1+eps|^2).
# eps: relative permittivity, time factor exp(-i omega t), Im(eps) > 0
# x = omega z / c; rho_v = omega^2/(pi^2 c^3): vacuum density of states
# q: decay constant in vacuum in units of omega/c (q = -i p if propagating)
# beta = (eps-1)/(eps+1): electrostatic image strength
import numpy as np
from scipy.constants import c, pi
from scipy.integrate import quad


def image_strength(eps):
    return (eps - 1) / (eps + 1)


def leading_law(omega, z, eps):
    return eps.imag / (4 * pi**2 * omega * z**3 * abs(1 + eps)**2)


def vacuum_density(omega):
    return omega**2 / (pi**2 * c**3)


# ---- vacuum density: count the modes of a metal-walled cube ----
n_max = 80
n = np.arange(n_max + 1)
nx, ny, nz = np.meshgrid(n, n, n, indexing="ij")
inside = nx**2 + ny**2 + nz**2 <= n_max**2
zeros = (nx == 0).astype(int) + (ny == 0) + (nz == 0)
mode_count = 2 * np.sum(inside & (zeros == 0)) + np.sum(inside & (zeros == 1))
# integral of rho_v up to omega = n_max pi c / L, times the volume L^3
count_from_density = quad(lambda s: vacuum_density(s * pi * c) * pi * c,
                          0, n_max)[0]
mode_ratio = mode_count / count_from_density
assert abs(mode_ratio - 1) < 5e-3


# ---- electrostatics, in units where 4 pi eps0 = 1 ----
def dipole_field(dipole, source, points):
    sep = points - source
    dist = np.linalg.norm(sep, axis=-1, keepdims=True)
    unit = sep / dist
    along = np.sum(unit * dipole, axis=-1, keepdims=True)
    return (3 * unit * along - dipole) / dist**3


height = 1.5
source = np.array([0.0, 0.0, height])
mirror_point = np.array([0.0, 0.0, -height])
gl_nodes, gl_weights = np.polynomial.legendre.leggauss(100)
unit_nodes, unit_weights = (gl_nodes + 1) / 2, gl_weights / 2
half_line = height * unit_nodes / (1 - unit_nodes)
half_line_w = height * unit_weights / (1 - unit_nodes)**2
radius, depth = np.meshgrid(half_line, half_line, indexing="ij")
volume_points = np.stack([radius, 0 * radius, -depth], axis=-1)
volume_w = 2 * pi * radius * np.outer(half_line_w, half_line_w)
surface_points = np.array([[0.3, -0.8, 0.0], [2.0, 1.0, 0.0], [-0.5, 0.1, 0.0]])

power_ratios = []
for eps in (2 + 1j, -3 + 0.5j, -1 + 0.2j):
    beta = image_strength(eps)
    absorbed = 0.0
    image_trace = 0.0
    for dipole in np.eye(3):
        image = -beta * dipole * np.array([1, 1, -1])
        above = (dipole_field(dipole, source, surface_points)
                 + dipole_field(image, mirror_point, surface_points))
        below = 2 / (1 + eps) * dipole_field(dipole, source, surface_points)
        assert np.allclose(above[:, :2], below[:, :2], atol=1e-12)
        assert np.allclose(above[:, 2], eps * below[:, 2], atol=1e-12)
        field = 2 / (1 + eps) * dipole_field(dipole, source, volume_points)
        # absorbed power divided by omega/2, with eps0 = 1/(4 pi)
        absorbed += eps.imag / (4 * pi) * np.sum(
            volume_w * np.sum(abs(field)**2, axis=-1))
        image_trace += dipole @ dipole_field(image, mirror_point, source)
    assert abs(image_trace - beta / (2 * height**3)) < 1e-12
    predicted = eps.imag / (abs(1 + eps)**2 * height**3)
    power_ratios.append(absorbed / predicted)
    assert abs(absorbed / predicted - 1) < 1e-6
    assert abs(absorbed / image_trace.imag - 1) < 1e-6


# ---- full retarded theory ----
def wave_nodes(x):
    """Nodes and weights of the angular spectrum, with factor exp(-2 q x)."""
    p, wp = unit_nodes, unit_weights
    edges = np.concatenate([[0.0], np.geomspace(1e-3, 25 / x, 75)])
    t, wt = np.polynomial.legendre.leggauss(24)
    half = np.diff(edges)[:, None] / 2
    middle = ((edges[1:] + edges[:-1]) / 2)[:, None]
    q_evanescent = (middle + half * t).ravel()
    w_evanescent = (half * wt).ravel()
    q = np.concatenate([-1j * p, q_evanescent])
    w = np.concatenate([1j * wp, w_evanescent])
    return q, w * np.exp(-2 * q * x)


def matched_reflection(q, eps, flux_factor):
    """Solve continuity of the field and of its slope / flux_factor."""
    q_medium = np.sqrt(q**2 + 1 - eps)
    matrix = np.empty((q.size, 2, 2), complex)
    matrix[:, 0, 0] = 1
    matrix[:, 0, 1] = -1
    matrix[:, 1, 0] = q
    matrix[:, 1, 1] = q_medium / flux_factor
    right = np.stack([-np.ones_like(q), q], axis=-1)[..., None]
    return np.linalg.solve(matrix, right)[:, 0, 0]


def full_density(x, eps):
    """Electric and magnetic densities of states divided by rho_v."""
    q, w = wave_nodes(x)
    r_s = matched_reflection(q, eps, 1.0)
    r_p = matched_reflection(q, eps, eps)
    electric = 0.5 + 0.25 * np.sum(w * (r_s + (1 + 2 * q**2) * r_p)).imag
    magnetic = 0.5 + 0.25 * np.sum(w * (r_p + (1 + 2 * q**2) * r_s)).imag
    return electric, magnetic


# perfect mirror: the angular spectrum against closed-form image dipoles
for x in (0.2, 0.7, 2.0):
    q, w = wave_nodes(x)
    spectral = np.sum(w * (-1 + (1 + 2 * q**2)))
    d = 2 * x
    transverse = np.exp(1j * d) / d * (1 + 1j / d - 1 / d**2)
    longitudinal = np.exp(1j * d) / d * (-2j / d + 2 / d**2)
    closed = longitudinal - 2 * transverse
    assert abs(spectral - closed) < 1e-9 * max(1, abs(closed))

# free-space response at nearly coincident points: electric half of rho_v
d = 1e-3
free_trace = np.exp(1j * d) / d * (2 * (1 + 1j / d - 1 / d**2)
                                 + (-2j / d + 2 / d**2))
electric_vacuum_share = free_trace.imag / 4
assert abs(electric_vacuum_share - 0.5) < 1e-6

# leading law and first correction for the total density
correction_ratios = []
for eps in (2 + 1j, -3 + 0.5j):
    beta = image_strength(eps)
    x = 1e-3
    law = leading_law(1.0, x * c, eps) / vacuum_density(1.0)
    assert abs(sum(full_density(x, eps)) / law - 1) < 1e-4
    x = 1e-4
    law = leading_law(1.0, x * c, eps) / vacuum_density(1.0)
    coefficient = beta * (2 * eps + 1) / (eps + 1) + (eps - 1) / 4
    remainder = sum(full_density(x, eps)) - law
    correction_ratios.append(remainder / (coefficient.imag / (4 * x)))
    # the next term is smaller by a factor of order x
    assert abs(correction_ratios[-1] - 1) < 1e-2

# ---- polar insulator with round model parameters ----
eps_inf, w_T, w_L, gamma = 3.0, 1.0e14, 1.3e14, 2.0e12


def polar_eps(omega, damping=gamma):
    return eps_inf * (w_L**2 - omega**2 - 1j * damping * omega) / (
        w_T**2 - omega**2 - 1j * damping * omega)


w_s = np.sqrt((eps_inf * w_L**2 + w_T**2) / (eps_inf + 1))
strength = image_strength(polar_eps(0.0)).real - image_strength(eps_inf)
z_ref = 10e-9
area_formula = strength / (16 * pi * z_ref**3)
areas = []
for damping in (gamma, 4 * gamma):
    def density_scaled(u):
        omega = u * w_s
        return leading_law(omega, z_ref, polar_eps(omega, damping)) * w_s / area_formula
    area = sum(quad(density_scaled, a, b, limit=300)[0]
               for a, b in ((1e-8, 0.8), (0.8, 1.0), (1.0, 1.2), (1.2, 5.0),
                            (5.0, 200.0)))
    areas.append(area * area_formula)
    assert abs(area - 1) < 1e-4

eps_s = polar_eps(w_s)
peak_formula = strength / (8 * pi**2 * gamma * z_ref**3)
assert abs(leading_law(w_s, z_ref, eps_s) / peak_formula - 1) < 1e-9
w_off = 1.1e14
eps_off = polar_eps(w_off)

print(f"cube modes, counted / from rho_v: {mode_ratio:.5f}")
print(f"electric share of vacuum density: {electric_vacuum_share:.6f}")
print("absorbed power, quadrature / formula:",
      " ".join(f"{v:.8f}" for v in power_ratios))
print("first correction, full / formula (eps=2+1i, -3+0.5i):",
      " ".join(f"{v:.5f}" for v in correction_ratios))
print(f"model eps_inf: {eps_inf:.1f}")
print(f"model wT: {w_T:.2e} rad/s")
print(f"model wL: {w_L:.2e} rad/s")
print(f"model gamma: {gamma:.2e} rad/s")
print(f"surface resonance ws: {w_s:.5e} rad/s")
print(f"c/ws: {c / w_s * 1e9:.1f} nm")
print(f"eps at ws: {eps_s.real:.5f} {eps_s.imag:+.5f} i")
print(f"|1+eps|^2 at ws: {abs(1 + eps_s)**2:.6f}")
print(f"weight Im eps/|1+eps|^2 at ws: {eps_s.imag / abs(1 + eps_s)**2:.4f}")
print(f"vacuum density at ws: {vacuum_density(w_s):.4e} s/m^3")
for z in (10e-9, 100e-9, 1000e-9):
    x = w_s * z / c
    full = sum(full_density(x, eps_s)) * vacuum_density(w_s)
    law = leading_law(w_s, z, eps_s)
    if z == 10e-9:
        assert abs(full / law - 1) < 1e-2
    print(f"z = {z * 1e9:.0f} nm: x = {x:.5f}")
    print(f"  full density: {full:.4e} s/m^3")
    print(f"  leading law: {law:.4e} s/m^3")
    print(f"  full/law: {full / law:.5f}")
    print(f"  full/vacuum: {full / vacuum_density(w_s):.4e}")

weight_off = eps_off.imag / abs(1 + eps_off)**2
full_off = sum(full_density(w_off * z_ref / c, eps_off)) * vacuum_density(w_off)
print(f"off-resonance frequency: {w_off:.2e} rad/s")
print(f"eps there: {eps_off.real:.4f} {eps_off.imag:+.4f} i")
print(f"weight there: {weight_off:.5f}")
print(f"full density there at 10 nm: {full_off:.4e} s/m^3")
print(f"full/law there at 10 nm: {full_off / leading_law(w_off, z_ref, eps_off):.5f}")
print(f"Delta beta: {strength:.5f}")
print(f"resonance area formula at 10 nm: {area_formula:.5e} m^-3")
print(f"area by quadrature, gamma: {areas[0]:.5e} m^-3")
print(f"area by quadrature, 4 gamma: {areas[1]:.5e} m^-3")

# ---- good metal: the magnetic part restricts the total law ----
eps_metal = -1000 + 1000j
x = 1e-5
electric, magnetic = full_density(x, eps_metal)
ratio_formula = x**2 * abs(1 + eps_metal)**2 / 4
# the first neglected term is of relative size x sqrt(|eps|)
assert abs(magnetic / electric / ratio_formula - 1) < 3e-3
x_cross = 2 / abs(1 + eps_metal)
electric, magnetic = full_density(x_cross, eps_metal)
law = leading_law(w_s, x_cross * c / w_s, eps_metal) / vacuum_density(w_s)
assert abs(magnetic / electric - 1) < 0.25
assert abs(electric / law - 1) < 0.02
skin_depth = c / (w_s * np.sqrt(eps_metal).imag)
assert x_cross * c / w_s < 0.1 * skin_depth
print(f"metal eps: {eps_metal.real:.0f} {eps_metal.imag:+.0f} i")
print(f"metal field skin depth at ws: {skin_depth * 1e9:.2f} nm")
print(f"metal crossover estimate: {x_cross * c / w_s * 1e9:.3f} nm")
print(f"magnetic/electric there: {magnetic / electric:.4f}")
print(f"electric/law there: {electric / law:.5f}")
print(f"total/law there: {(electric + magnetic) / law:.4f}")
print("done: every assertion held")
```

It prints:

```
cube modes, counted / from rho_v: 0.99930
electric share of vacuum density: 0.500000
absorbed power, quadrature / formula: 1.00000000 1.00000000 1.00000000
first correction, full / formula (eps=2+1i, -3+0.5i): 1.00106 1.00168
model eps_inf: 3.0
model wT: 1.00e+14 rad/s
model wL: 1.30e+14 rad/s
model gamma: 2.00e+12 rad/s
surface resonance ws: 1.23187e+14 rad/s
c/ws: 2433.6 nm
eps at ws: -0.99095 +0.19000 i
|1+eps|^2 at ws: 0.036183
weight Im eps/|1+eps|^2 at ws: 5.2512
vacuum density at ws: 5.7065e+01 s/m^3
z = 10 nm: x = 0.00411
  full density: 1.0798e+09 s/m^3
  leading law: 1.0798e+09 s/m^3
  full/law: 1.00006
  full/vacuum: 1.8923e+07
z = 100 nm: x = 0.04109
  full density: 1.0834e+06 s/m^3
  leading law: 1.0798e+06 s/m^3
  full/law: 1.00337
  full/vacuum: 1.8986e+04
z = 1000 nm: x = 0.41091
  full density: 9.0793e+02 s/m^3
  leading law: 1.0798e+03 s/m^3
  full/law: 0.84085
  full/vacuum: 1.5910e+01
off-resonance frequency: 1.10e+14 rad/s
eps there: -6.7501 +1.0214 i
weight there: 0.02995
full density there at 10 nm: 6.8976e+06 s/m^3
full/law there at 10 nm: 1.00020
Delta beta: 0.17051
resonance area formula at 10 nm: 3.39220e+21 m^-3
area by quadrature, gamma: 3.39220e+21 m^-3
area by quadrature, 4 gamma: 3.39220e+21 m^-3
metal eps: -1000 +1000 i
metal field skin depth at ws: 70.05 nm
metal crossover estimate: 3.443 nm
magnetic/electric there: 0.8756
electric/law there: 1.00015
total/law there: 1.8758
done: every assertion held
```
